# Permittivity, band gap and midgap tunnelling at fixed equivalent oxide thickness: a numerical check

```python
"""Midgap tunnelling through a symmetric two-band insulator at fixed
equivalent oxide thickness.
Result under test: S = t_eq * eps * Eg / (eps_ox * hbar * v), where
T ~ exp(-S) is the transmission, t_eq the equivalent oxide thickness,
eps the relative permittivity, Eg the gap, v the interband velocity.
Film thickness d = t_eq*eps/eps_ox. Energies in eV from midgap, lengths in nm.
The independent road is a tight-binding chain with staggered site energies,
whose transmission is found by recursion, without any decay formula.
"""
import cmath
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------- inputs ----------
velocity = 1.3e6                 # m/s
t_eq = 1.0                       # nm
eps_ox = 3.9
names = ["A", "B", "C", "SiO2"]
eps = np.array([20.0, 24.0, 40.0, eps_ox])
gap = np.array([6.0, 5.0, 3.0, 9.0])
breakdown = np.array([5.0, 5.0, 3.0, 10.0])   # MV/cm, rough inputs
film_voltage = 0.5               # V
misalignment = 1.0               # eV
temperature = 358.0              # K
eps_optical = 4.0                # model films
interlayer = 0.4                 # nm of SiO2

hv = sc.hbar * velocity / sc.e * 1e9            # eV nm
kT = sc.k * temperature / sc.e                  # eV
free_coeff = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # eV nm^2
coulomb = sc.e / (4 * math.pi * sc.epsilon_0) * 1e9    # eV nm

# ---------- derived formulas ----------
d = t_eq * eps / eps_ox
kappa = gap / (2 * hv)
S = t_eq * eps * gap / (eps_ox * hv)
mass = gap * sc.e / (2 * velocity**2) / sc.m_e
off_factor = np.sqrt(1 - (2 * misalignment / gap)**2)
s = 2 * film_voltage / gap
bias_factor = 0.5 * (np.sqrt(1 - s**2) + np.arcsin(s) / s)
channels = kappa * (1 + 1 / S) / (4 * math.pi * d)     # nm^-2


def chain_log_transmission(layers, spacing, energy=0.0, right_potential=0.0):
    """ln T of a chain between uniform leads.
    layers: (thickness, half gap, potential at left, potential at right)."""
    hop = hv / (2 * spacing)
    site = []
    for thickness, half_gap, u_left, u_right in layers:
        n = 2 * round(thickness / (2 * spacing))
        for j in range(n):
            sign = 1 if len(site) % 2 == 0 else -1
            u = u_left + (u_right - u_left) * (j + 0.5) / n
            site.append(u + sign * half_gap)
    angle_right = -math.acos((energy - right_potential) / (2 * hop))
    angle_left = -math.acos(energy / (2 * hop))
    nxt, cur = cmath.exp(1j * angle_right), 1.0 + 0j
    for value in reversed(site):
        nxt, cur = cur, (energy - value) / hop * cur - nxt
    incident = (nxt - cur * cmath.exp(-1j * angle_left))
    incident /= 2j * math.sin(angle_left)
    flux_ratio = math.sin(angle_right) / math.sin(angle_left)
    return math.log(flux_ratio) - 2 * math.log(abs(incident))


# ---------- band-edge mass from diagonalization ----------
def upper_band(k, eg):
    return np.linalg.eigvalsh([[eg / 2, hv * k], [hv * k, -eg / 2]])[1]


for i in range(4):
    step = 0.01
    curvature = (upper_band(step, gap[i]) - 2 * upper_band(0, gap[i])
                 + upper_band(-step, gap[i])) / step**2
    assert abs(2 * free_coeff / curvature / mass[i] - 1) < 1e-3

# ---------- midgap law, misalignment and bias against the chain ----------
chain_lnT = np.zeros(4)
for i in range(4):
    a = d[i] / 4000
    half = gap[i] / 2
    chain_lnT[i] = chain_log_transmission([(d[i], half, 0, 0)], a)
    assert abs(chain_lnT[i] + 2 * math.log(math.cosh(S[i] / 2))) < 0.02
    # doubling the film isolates the exponent from the contact prefactor
    one = chain_log_transmission([(d[i], half, 0, 0)], a, misalignment)
    two = chain_log_transmission([(2 * d[i], half, 0, 0)], a, misalignment)
    assert abs(one - two - S[i] * off_factor[i]) < 0.02
    V = film_voltage
    one = chain_log_transmission([(d[i], half, 0, -V)], a, 0, -V)
    two = chain_log_transmission([(2 * d[i], half, 0, -V)], a, 0, -V)
    assert abs(one - two - S[i] * bias_factor[i]) < 0.05
assert np.ptp(chain_lnT[:3]) < 0.02       # equal eps*Eg, equal transmission
assert abs(chain_lnT[3] - chain_lnT[0]) > 10   # SiO2 is off that curve

# ---------- identical reflecting contacts keep the equivalence ----------
contact = (0.5, 2.0, -3.0, -3.0)
contact_lnT = np.array([chain_log_transmission(
    [contact, (d[i], gap[i] / 2, 0, 0), contact], d[i] / 4000)
    for i in range(3)])
assert np.ptp(contact_lnT) < 0.05         # site rounding of contact layers
assert abs(contact_lnT[0] - chain_lnT[0]) > 0.3

# ---------- SiO2 interlayer at unchanged total equivalent thickness ----------
S_stack = (1 - interlayer / t_eq) * S[:3] + 2 * kappa[3] * interlayer
for i in range(3):
    rest = d[i] * (1 - interlayer / t_eq)
    lnT = chain_log_transmission([(interlayer, gap[3] / 2, 0, 0),
                                  (rest, gap[i] / 2, 0, 0)], rest / 4000)
    assert abs(lnT - math.log(4) + S_stack[i]) < 0.05   # site rounding

# ---------- channel density by quadrature over parallel momentum ----------
for i in range(4):
    def weight(k):
        extra = math.sqrt(kappa[i]**2 + k * k) - kappa[i]
        return k / (2 * math.pi) * math.exp(-2 * d[i] * extra)
    integral = quad(weight, 0, 30, limit=300, points=[1.0, 4.0])[0]
    assert abs(integral / channels[i] - 1) < 1e-6

# ---------- thermal emission: scan over energy for the easiest path ----------
gap_cross = 2 * kT * S[0]


def easiest_energy_fraction(eg):
    x = np.linspace(0, 1, 20001)          # energy in units of half the gap
    total = x * eg / (2 * kT) + S[0] * np.sqrt(1 - x**2)
    return x[np.argmin(total)]


assert easiest_energy_fraction(1.03 * gap_cross) == 0.0
assert easiest_energy_fraction(0.97 * gap_cross) == 1.0

# ---------- free-electron term on both diagonals ----------
free_shift = np.zeros(4)
for i in range(4):
    def determinant(q):
        diag = -free_coeff * q * q
        h = np.array([[diag + gap[i] / 2, 1j * hv * q],
                      [1j * hv * q, diag - gap[i] / 2]])
        return np.linalg.det(h).real
    root = brentq(determinant, 0.3 * kappa[i], 1.2 * kappa[i])
    free_shift[i] = S[i] * (root / kappa[i] - 1)
    r = gap[i] * sc.e / (4 * sc.m_e * velocity**2)
    assert abs(root / kappa[i] - 1 + r * r / 2) < 2 * r**4

# ---------- image charges of a carrier at midplane ----------
n = np.arange(1, 200001)
image_sum = np.sum((-1.0)**n / n)         # half of both image rows, times d
assert abs(image_sum + math.log(2)) < 1e-5
image_edge = coulomb * math.log(2) / (eps_optical * d[:3])
image_shift = -2 * d[:3] * image_edge / hv
assert np.ptp(image_shift) < 1e-9

# ---------- contrast: fixed mass instead of fixed velocity ----------
v_fixed_mass = np.sqrt(gap * sc.e / (2 * mass[0] * sc.m_e))
S_fixed_mass = gap * d / (sc.hbar * v_fixed_mass / sc.e * 1e9)
scaling = eps * np.sqrt(gap)
assert np.allclose(S_fixed_mass / S_fixed_mass[0], scaling / scaling[0])


def row(label, values, fmt):
    print(label + ": " + ", ".join(
        f"{m} {v:{fmt}}" for m, v in zip(names, values)))


print(f"interband velocity: {velocity:.2e} m/s")
print(f"hbar*v: {hv:.4f} eV nm")
print(f"equivalent oxide thickness: {t_eq:.2f} nm")
print(f"capacitance: {sc.epsilon_0*eps_ox/(t_eq*1e-9)*100:.2f} uF/cm2")
row("permittivity", eps, ".1f")
row("gap (eV)", gap, ".1f")
row("permittivity*gap (eV)", eps * gap, ".1f")
row("thickness (nm)", d, ".3f")
row("band-edge mass (m0)", mass, ".3f")
row("midgap kappa (1/nm)", kappa, ".3f")
row("midgap exponent S", S, ".2f")
row("T = 1/cosh^2(S/2)", 1 / np.cosh(S / 2)**2, ".2e")
row("chain ln T", chain_lnT, ".3f")
row("chain ln T, reflecting contacts", contact_lnT, ".3f")
row("S at fixed mass of A", S_fixed_mass, ".2f")
row("channel density (1/nm2)", channels, ".5f")
row("channel density / that of C", channels / channels[2], ".2f")
print(f"misalignment: {misalignment:.1f} eV")
row("S misaligned", S * off_factor, ".2f")
print(f"film voltage: {film_voltage:.1f} V")
row("S change by bias", S * (bias_factor - 1), ".3f")
row("field (MV/cm)", film_voltage / d * 10, ".2f")
row("rough breakdown input (MV/cm)", breakdown, ".0f")
row("field/breakdown", film_voltage / d * 10 / breakdown, ".2f")
print(f"temperature: {temperature:.0f} K, kT: {kT:.5f} eV")
row("thermal exponent, midgap", gap / (2 * kT), ".1f")
row("thermal exponent, misaligned", (gap / 2 - misalignment) / kT, ".1f")
print(f"crossover gap at S of A: {gap_cross:.2f} eV")
row("S change by free-electron term", free_shift, ".3f")
print(f"optical permittivity, model films: {eps_optical:.1f}")
row("image edge shift (eV)", image_edge, ".4f")
row("S change by midplane image", image_shift, ".3f")
print(f"SiO2 interlayer: {interlayer:.1f} nm")
row("S with interlayer", S_stack, ".2f")
print("all tests passed")
```

Output:

```
interband velocity: 1.30e+06 m/s
hbar*v: 0.8557 eV nm
equivalent oxide thickness: 1.00 nm
capacitance: 3.45 uF/cm2
permittivity: A 20.0, B 24.0, C 40.0, SiO2 3.9
gap (eV): A 6.0, B 5.0, C 3.0, SiO2 9.0
permittivity*gap (eV): A 120.0, B 120.0, C 120.0, SiO2 35.1
thickness (nm): A 5.128, B 6.154, C 10.256, SiO2 1.000
band-edge mass (m0): A 0.312, B 0.260, C 0.156, SiO2 0.468
midgap kappa (1/nm): A 3.506, B 2.922, C 1.753, SiO2 5.259
midgap exponent S: A 35.96, B 35.96, C 35.96, SiO2 10.52
T = 1/cosh^2(S/2): A 9.67e-16, B 9.67e-16, C 9.67e-16, SiO2 1.08e-04
chain ln T: A -34.573, B -34.573, C -34.573, SiO2 -9.132
chain ln T, reflecting contacts: A -36.731, B -36.733, C -36.734
S at fixed mass of A: A 35.96, B 39.39, C 50.85, SiO2 8.59
channel density (1/nm2): A 0.05592, B 0.03883, C 0.01398, SiO2 0.45829
channel density / that of C: A 4.00, B 2.78, C 1.00, SiO2 32.78
misalignment: 1.0 eV
S misaligned: A 33.90, B 32.96, C 26.80, SiO2 10.26
film voltage: 0.5 V
S change by bias: A -0.167, B -0.241, C -0.677, SiO2 -0.022
field (MV/cm): A 0.97, B 0.81, C 0.49, SiO2 5.00
rough breakdown input (MV/cm): A 5, B 5, C 3, SiO2 10
field/breakdown: A 0.19, B 0.16, C 0.16, SiO2 0.50
temperature: 358 K, kT: 0.03085 eV
thermal exponent, midgap: A 97.2, B 81.0, C 48.6, SiO2 145.9
thermal exponent, misaligned: A 64.8, B 48.6, C 16.2, SiO2 113.5
crossover gap at S of A: 2.22 eV
S change by free-electron term: A -0.420, B -0.296, C -0.108, SiO2 -0.264
optical permittivity, model films: 4.0
image edge shift (eV): A 0.0487, B 0.0405, C 0.0243
S change by midplane image: A -0.583, B -0.583, C -0.583
SiO2 interlayer: 0.4 nm
S with interlayer: A 25.78, B 25.78, C 25.78
all tests passed
```
